Dear Marta,

You asked how a layered Hamiltonian yields its complex bands, and why so many eigenvalues of the computation come out as zero or infinity. At a fixed real energy the complex wave numbers follow from one linear eigenproblem of twice the layer size, and the rank of the interlayer coupling bounds how many of its eigenvalues describe Bloch waves. I derive both statements, then apply them to a finite-difference grid along Al [100].

## 1. Premises and conventions

The crystal has period $L$ along $z$, and the wave vector parallel to the layers is fixed. I cut the crystal into principal layers $n$, each one period thick and each carrying $N$ orthonormal orbitals. "Principal" means that a layer couples to itself and to its two neighbours, and to no other layer.

Let $H_{00}=H_{00}^\dagger$ be the block within a layer and $H_{01}$ the block that couples layer $n$ to layer $n+1$. Hermiticity makes the block from $n$ to $n-1$ equal to $H_{01}^\dagger$. The rank of $H_{01}$ is $r$, with $1\le r\le N$. The energy $E$ is real, and I write $K=H_{00}-E$.

One more premise is needed: $E$ is not the energy of a flat band, which means that $E$ is not an eigenvalue of the Bloch Hamiltonian at every real $k_z$.

With $c_n$ the column of $N$ amplitudes in layer $n$, the Schrödinger equation reads

$$H_{01}^\dagger c_{n-1}+K c_n+H_{01}c_{n+1}=0 .$$

Insert the Bloch form $c_n=\lambda^n c$ with $\lambda=e^{ik_zL}$, where $k_z$ may be complex, and divide by $\lambda^n$:

$$M(\lambda)\,c=0,\qquad M(\lambda)=\frac{H_{01}^\dagger}{\lambda}+K+H_{01}\lambda .\tag{1}$$

Since $|\lambda|=e^{-L\,\mathrm{Im}\,k_z}$, a root on the unit circle is a propagating wave. A root inside the circle decays towards positive $z$, and a root outside it grows.

## 2. From a quadratic to a linear eigenproblem

Multiplication by $\lambda$ turns (1) into a quadratic matrix polynomial:

$$P(\lambda)\,c=0,\qquad P(\lambda)=\lambda M(\lambda)=H_{01}^\dagger+\lambda K+\lambda^2H_{01}.$$

Introduce the second unknown $d=\lambda c$. Then $\lambda^2H_{01}c=\lambda H_{01}d$ and $\lambda Kc=Kd$, so the definition of $d$ and the quadratic equation together read

$$\underbrace{\begin{pmatrix}0&1\\-H_{01}^\dagger&-K\end{pmatrix}}_{\mathcal A}\begin{pmatrix}c\\d\end{pmatrix}=\lambda\underbrace{\begin{pmatrix}1&0\\0&H_{01}\end{pmatrix}}_{\mathcal B}\begin{pmatrix}c\\d\end{pmatrix}.\tag{2}$$

This is a generalised eigenproblem whose dimension $\nu$ is twice $N$. Conversely, the first row of (2) forces $d=\lambda c$, and the second row then returns $P(\lambda)c=0$. The vector $c$ cannot vanish, because $d$ would vanish with it. For finite nonzero $\lambda$, problems (1) and (2) therefore have the same solutions.

The multiplicities agree too. In

$$\mathcal A-\lambda\mathcal B=\begin{pmatrix}-\lambda&1\\-H_{01}^\dagger&-K-\lambda H_{01}\end{pmatrix}$$

add $\lambda$ times the second block column to the first. The determinant is unchanged, and the first block column becomes $(0,-P)$. Exchanging the two block columns gives a factor $(-1)^{N^2}=(-1)^N$ and leaves a block triangular matrix with diagonal blocks $1$ and $-P$. Its determinant is $(-1)^N\det P$. The two signs cancel:

$$\det(\mathcal A-\lambda\mathcal B)=\det P(\lambda).\tag{3}$$

If $r=N$, then $\mathcal B$ can be inverted, and (2) becomes the ordinary eigenproblem of the block companion matrix

$$\mathcal B^{-1}\mathcal A=\begin{pmatrix}0&1\\-H_{01}^{-1}H_{01}^\dagger&-H_{01}^{-1}K\end{pmatrix}.$$

If $r<N$, then $\mathcal B$ is singular and has no inverse, and I keep the form (2). To count its roots at infinity, set $\mu=1/\lambda$. The polynomial

$$\det(\mu\mathcal A-\mathcal B)=\mu^{\nu}\det(\mathcal A-\mathcal B/\mu)$$

has a zero at $\mu=0$ whose order is $\nu$ minus the degree of $\det P$. That order is the number of roots at infinity.

## 3. Counting the roots

Let $D(\lambda)=\det M(\lambda)=\sum_m d_m\lambda^m$. This is a finite sum that may contain negative powers.

**Highest power.** Take the singular value decomposition $H_{01}=XSY^\dagger$, with $X$ and $Y$ unitary and $S=\mathrm{diag}(\sigma_1,\dots,\sigma_r,0,\dots,0)$, all $\sigma_i>0$. Then

$$X^\dagger M(\lambda)Y=\lambda S+X^\dagger KY+\lambda^{-1}X^\dagger H_{01}^\dagger Y .$$

The factor $\lambda$ occurs in $r$ diagonal entries, which lie in $r$ different rows. Each product in the expansion of a determinant takes one entry from each row, so it contains at most $r$ such factors. Hence $d_m=0$ for $m>r$.

**Symmetry.** Taking the adjoint of (1) with real $E$ gives $M(\lambda)^\dagger=M(1/\lambda^*)$, hence

$$D(1/\lambda^*)=D(\lambda)^* .\tag{4}$$

Comparing equal powers of $\lambda^*$ on both sides yields $d_{-m}=d_m^*$. The lowest and highest powers present are therefore opposite.

**Not identically zero.** On the unit circle $D$ is the determinant of the Bloch Hamiltonian minus $E$. If $D$ vanished identically, $E$ would be an eigenvalue at every real $k_z$, which the flat-band premise excludes.

So there is a largest integer $s$ with $d_s\neq0$, and $0\le s\le r$. Write $D(\lambda)=\lambda^{-s}Q(\lambda)$. Here $Q$ is a polynomial whose degree is twice $s$, with $Q(0)=d_{-s}=d_s^*\neq0$. Since $P=\lambda M$ is an $N\times N$ matrix,

$$\det P(\lambda)=\lambda^N D(\lambda)=\lambda^{N-s}Q(\lambda).\tag{5}$$

Counted with multiplicity, the $\nu$ roots of (2) divide as follows:

- $N-s$ roots at $\lambda=0$, from the prefactor;
- twice $s$, hence at most twice $r$, finite nonzero roots, from $Q$;
- $\nu-(N+s)=N-s$ roots at infinity, from the missing degree.

This is the result: **at most twice $r$ roots are finite and nonzero, and the rest lie at zero and infinity in equal number.** Equation (4) adds that each finite nonzero root $\lambda$ is accompanied by $1/\lambda^*$ with the same multiplicity. Decaying and growing waves therefore occur in equal number.

## 4. When the bound is reached

The same decomposition gives $d_r$. To collect $\lambda^r$, a product must use all $r$ entries $\sigma_i\lambda$ and no factor $\lambda^{-1}$. The remaining entries then come from the last $N-r$ rows and columns of $X^\dagger KY$. Let $X_2$ and $Y_2$ hold the last $N-r$ columns of $X$ and $Y$; they span the null spaces of $H_{01}^\dagger$ and $H_{01}$. Then

$$d_r=\det X\,\det Y^\dagger\;\sigma_1\cdots\sigma_r\;\det\!\left(X_2^\dagger KY_2\right),\tag{6}$$

where the last determinant is replaced by 1 if $r=N$. The bound is reached when $\det(X_2^\dagger KY_2)\neq0$.

A small case shows that it can be missed. Let a chain orbital with energy zero and hopping $t\neq0$ carry a side orbital, also at energy zero, attached by $g\neq0$. Then $N=2$, $r=1$ and

$$D=\det\begin{pmatrix}t(\lambda+1/\lambda)-E&g\\g&-E\end{pmatrix}=E^2-g^2-Et\left(\lambda+\frac1\lambda\right).$$

For $E\neq0$ there are two finite nonzero roots. At $E=0$ the determinant is the constant $-g^2$, so $s=0$: two roots lie at zero, two at infinity, and no Bloch wave exists.

## 5. A grid along [100]

Consider an electron in a potential $V(z)$ with zero wave vector parallel to the layers. Sample the wave function at spacing $\delta$. Taylor expansion of a smooth $\psi$ to fifth order gives

$$-\psi''(z)=\frac{\psi(z-2\delta)-16\psi(z-\delta)+30\psi(z)-16\psi(z+\delta)+\psi(z+2\delta)}{12\,\delta^2}+O(\delta^4).$$

The constant terms cancel because the coefficients add to zero. The second-derivative terms add to $-\psi''$, the fourth-derivative terms cancel, and odd terms cancel by symmetry. I drop the remainder and use the energy unit

$$\tau=\frac{1}{24}\,\frac{\hbar^2}{m\delta^2},$$

with $m$ the free-electron mass. Let one period hold four grid planes, $L=4\delta$, numbered $j=0,\dots,3$. The grid amplitudes play the part of orthonormal orbitals, so $N=4$, and the coupling block is

$$\frac{H_{01}}{\tau}=\begin{pmatrix}0&0&0&0\\0&0&0&0\\1&0&0&0\\-16&1&0&0\end{pmatrix},\qquad r=2 .$$

The null space of $H_{01}^\dagger$ is spanned by planes 0 and 1, and that of $H_{01}$ by planes 2 and 3. Up to a phase, the determinant needed in (6) is

$$\det\begin{pmatrix}1&0\\-16&1\end{pmatrix}=1$$

in units of $\tau^2$. It contains neither $E$ nor $V$. So at every real energy $s=r=2$, and this grid has no flat band. Of the eight roots, four are finite and nonzero, two are zero and two are infinite.

To find the four, set

$$b=-16,\qquad A_j=30+\frac{V_j-E}{\tau}.$$

Then

$$\frac{M(\lambda)}{\tau}=\begin{pmatrix}A_0&b&1+\lambda^{-1}&b\lambda^{-1}\\b&A_1&b&1+\lambda^{-1}\\1+\lambda&b&A_2&b\\b\lambda&1+\lambda&b&A_3\end{pmatrix}.$$

The convenient variable is $S=(1+\lambda)(1+\lambda^{-1})=2+\lambda+\lambda^{-1}$. The permutations in the determinant contribute:

| permutations | contribution |
|---|---|
| identity | $A_0A_1A_2A_3$ |
| 6 single exchanges | $-b^2(A_0+A_2)(A_1+A_3)-S(A_0A_2+A_1A_3)$ |
| 3 double exchanges | $2b^4+S^2$ |
| 8 three-cycles | $b^2S(A_0+A_1+A_2+A_3)$ |
| 6 four-cycles | $-b^4(\lambda+\lambda^{-1})-4b^2S$ |

In the three-cycles, the two orientations of each triple give $b^2(1+\lambda)$ and $b^2(1+\lambda^{-1})$, with sum $b^2S$. Among the four-cycles, the two that run round the ring of planes give $b^4\lambda$ and $b^4\lambda^{-1}$, and the other four give $b^2S$ each. With $\lambda+\lambda^{-1}=S-2$ the sum is

$$\frac{D}{\tau^4}=S^2-\beta S+\gamma,\tag{7}$$

$$\beta=b^4-b^2(A_0+A_1+A_2+A_3-4)+A_0A_2+A_1A_3,$$

$$\gamma=A_0A_1A_2A_3-b^2(A_0+A_2)(A_1+A_3)+4b^4 .$$

Now choose $V(z)=-U+W\cos(2\pi z/L)$. On the four planes the cosine is $1,0,-1,0$. With

$$A=30-\frac{E+U}{\tau},\qquad w=\frac{W}{\tau}$$

we have $A_0=A+w$, $A_2=A-w$ and $A_1=A_3=A$, hence

$$\beta=b^4-4b^2(A-1)+(A^2-w^2)+A^2,\qquad \gamma=(A^2-2b^2)^2-w^2A^2 .$$

The two solutions of (7) are

$$S_>=\tfrac12\left(\beta+\sqrt{\beta^2-4\gamma}\right),\qquad S_<=\gamma/S_> .$$

A value $0<S<4$ gives $\lambda=e^{\pm i\theta}$ with $\cos\theta=S/2-1$, a propagating pair. A value $S>4$ gives a real positive pair $\lambda^{\pm1}$, with $\lambda=\tfrac12\left(x+\sqrt{x^2-4}\right)$ and $x=S-2$.

**Which pair belongs to the grid?** Take the uniform case $W=0$ with a wave $e^{iqz}$, and set $y=2\cos q\delta$. The stencil gives

$$y^2-16y+A-2=0,\qquad S=2+2\cos4q\delta=(y^2-2)^2 .$$

As $\delta\to0$ at fixed $E+U$, the term $(E+U)/\tau$ in $A$ vanishes, and the solutions tend to $y$ = 2 and $y$ = 14. The first is the continuum wave, with $q\delta\to0$. For the second, with $q=i\kappa$, $\cosh\kappa\delta$ tends to 7, so $\kappa$ diverges as $1/\delta$. That pair has no continuum counterpart: it comes from the width of the stencil.

## 6. Numerical illustration

In an fcc crystal with cubic edge $a$, the (100) planes are spaced by $a/2$ and differ by a lateral shift. The laterally averaged potential therefore has period $L=a/2$. My model uses an assumed edge $a$ = 4 Å, an assumed mean depth $U$ = 16 eV and an assumed cosine amplitude $W$ = 1 eV. Energies are counted from the vacuum level outside the (100) face. The compiled work function of that face, 4.31 eV (Tran 2019), places the Fermi level at $E=-\Phi$, and I evaluate the complex bands there.

The grid spacing is $\delta$ = 0.500 Å, and the energy unit is $\tau$ = 1.26999 eV. These give $A$ = 20.7952 and $w$ = 0.787405. The quadratic (7) then has the solutions $S_<$ = 0.1314 and $S_>$ = 46130. The eight roots of (2) are:

| roots | value of $\lambda$ | character |
|---|---|---|
| two | 0 | no Bloch wave |
| one | 2.17 × 10⁻⁵ | decays towards positive $z$ |
| two | −0.934 ± 0.356 $i$ | propagating |
| one | 4.61 × 10⁴ | grows towards positive $z$ |
| two | infinite | no Bloch wave |

The propagating pair has $k_z=\pm\theta/L$ with $\theta/L$ = 1.39 Å⁻¹ in the first Brillouin zone of the averaged potential. This model therefore conducts along [100] at the Fermi level.

The real pair has the decay constant $\kappa=\ln\lambda/L$ = 5.37 Å⁻¹, taken with the root larger than 1. Its decay length $1/\kappa$ = 0.186 Å is shorter than the grid spacing. Its $S_>$ also differs from the stencil solution of the uniform case by a relative amount of 1 × 10⁻⁵, so I assign this pair to the grid. Of eight computed eigenvalues, two are then left as the electron waves of the model.